\section*{Magnetic translations at rational flux}

At a flux of $p/q$ quanta per unit cell, with $p$ and $q$ coprime, the translations that commute with the Hamiltonian of a lattice electron commute with each other up to a phase. This phase fixes the dimension of their irreducible representations, the size of the Brillouin zone, a common divisor of the level degeneracies and the number of states per unit cell in a subband.

\subsection*{Premises and conventions}

\begin{itemize}
\item[(P1)] One electron of charge $-e$ ($e>0$), with spin left out, moves on a square lattice with sites $(ma,na)$, where $m$ and $n$ are integers. There is one orbital per site, the orbitals are orthonormal, and a state is a set of amplitudes $\psi(m,n)$. The unit cell is an $a\times a$ square. Wave vectors are measured in units of $1/a$, so the zero-field Brillouin zone has area $(2\pi)^2$.

\item[(P2)] A uniform field $B$ along $z$ is described in the Landau gauge $\mathbf A=(0,Bx,0)$. A hop from $\mathbf r'$ to a nearest neighbour $\mathbf r$ has the Peierls amplitude $-t\exp[-(ie/\hbar)\int_{\mathbf r'}^{\mathbf r}\mathbf A\cdot d\mathbf l]$, with $t>0$ and the integral taken along the bond. All other matrix elements are zero.

\item[(P3)] The flux per cell, in units of $h/e$, is rational:
\begin{equation}
\phi=\frac{eBa^2}{h}=\frac pq,\qquad \omega=\mathrm e^{2\pi i\phi},
\label{eq:flux}
\end{equation}
with coprime integers $p$ and $q\ge1$. Coprimality means that $\omega^j=1$ is equivalent to $j$ being a multiple of $q$. Hence $1,\omega,\dots,\omega^{q-1}$ are the $q$ distinct $q$-th roots of unity.

\item[(P4)] The lattice is an $L\times L$ torus, $\psi(m+L,n)=\psi(m,n+L)=\psi(m,n)$, with $L=qM$ for a positive integer $M$.
\end{itemize}

\subsection*{Step 1: the Hamiltonian and its translations}

The line integral of $\mathbf A$ vanishes on bonds along $x$. On the bond from $(m,n+1)$ to $(m,n)$ it equals $-Bma^2$, so that hop carries the factor $\exp(ieBma^2/\hbar)=\omega^m$. Therefore
\begin{equation}
H=-t\,(D_x+D_x^\dagger+D_y+D_y^\dagger),
\label{eq:H}
\end{equation}
with the unitary hopping operators
\begin{equation}
(D_x\psi)(m,n)=\psi(m+1,n),\qquad (D_y\psi)(m,n)=\omega^m\psi(m,n+1).
\end{equation}
An operator that commutes with $D_x$ and $D_y$ commutes with their inverses $D_x^\dagger$ and $D_y^\dagger$, and so with $H$. The plain shift along $y$ does so, because no coefficient depends on $n$. The plain shift along $x$ changes $\omega^m$ into $\omega^{m+1}$. To compensate, we attach a phase factor $f(n)$ and try $(T_x\psi)(m,n)=f(n)\,\psi(m+1,n)$. This commutes with $D_x$ for any $f$, while
\begin{equation}
\begin{aligned}
(T_xD_y\psi)(m,n)&=f(n)\,\omega^{m+1}\,\psi(m+1,n+1),\\
(D_yT_x\psi)(m,n)&=f(n+1)\,\omega^{m}\,\psi(m+1,n+1).
\end{aligned}
\end{equation}
The two agree if $f(n+1)=\omega f(n)$, which is solved by $f(n)=\omega^n$. The \emph{magnetic translations}
\begin{equation}
(T_x\psi)(m,n)=\omega^n\psi(m+1,n),\qquad (T_y\psi)(m,n)=\psi(m,n+1)
\label{eq:T}
\end{equation}
are thus unitary and commute with $H$. Applied in the two possible orders they give $\omega^{n+1}\psi(m+1,n+1)$ for $T_yT_x$ and $\omega^n\psi(m+1,n+1)$ for $T_xT_y$, so
\begin{equation}
T_yT_x=\omega\,T_xT_y .
\label{eq:algebra}
\end{equation}

This relation is the reason for the condition $L=qM$ in (P4). Suppose that a torus of any side $L$ is closed by imposing $T_x^L\psi=T_y^L\psi=\psi$. Equation~\eqref{eq:algebra} then gives
\begin{equation}
T_y^L(T_x\psi)=\omega^{L}\,T_x\psi,\qquad T_x^L(T_y\psi)=\omega^{-L}\,T_y\psi .
\end{equation}
The translated states obey the same boundary conditions precisely when $\omega^L=1$, that is, when $q$ divides $L$. In that case $(T_x^L\psi)(m,n)=\omega^{nL}\psi(m+L,n)=\psi(m+L,n)$, and the boundary conditions are the periodic ones of (P4).

\subsection*{Step 2: a projective representation}

Assign to the lattice vector $(r,s)$ the operator $T(r,s)=T_x^rT_y^s$. Moving $T_y^s$ to the right of $T_x^{r'}$ takes $sr'$ exchanges, each of which yields a factor $\omega$. Hence
\begin{equation}
T(r,s)\,T(r',s')=\omega^{sr'}\,T(r+r',s+s').
\label{eq:projective}
\end{equation}
The operators follow the addition of lattice vectors up to a phase, which is the definition of a \emph{projective representation}. Comparing the two orders of multiplication gives
\begin{equation}
T(r,s)\,T(r',s')=\omega^{sr'-s'r}\,T(r',s')\,T(r,s).
\end{equation}
If each $T(r,s)$ is multiplied by a phase of our choice, both sides acquire the same factor. For $q>1$ no such redefinition can make the translations commute.

By Eq.~\eqref{eq:projective} the operators $\omega^jT(r,s)$, with $j$ taken modulo $q$ and $r,s$ modulo $L$, form a group of order $qL^2$, the \emph{magnetic translation group}. On electron states its element $\omega$ acts as multiplication by the number $\omega$. From here on, ``representation'' means a unitary representation with this property. Equivalently, it is a pair of unitary matrices that obey Eq.~\eqref{eq:algebra} and $T_x^L=T_y^L=1$.

\subsection*{Step 3: the irreducible representations have dimension $q$}

Since $\omega^q=1$, both $T_x^q$ and $T_y^q$ commute with $T_x$ and $T_y$. In any representation the commuting unitary matrices $T_x^q$ and $T_y$ therefore have a common normalised eigenvector $v_0$. We write its eigenvalues with real $k_x$ and $k_y$:
\begin{equation}
T_x^q\,v_0=\mathrm e^{iqk_x}v_0,\qquad T_y\,v_0=\mathrm e^{ik_y}v_0 .
\label{eq:labels}
\end{equation}
Define $v_j=T_x^jv_0$ for $j=0,\dots,q-1$. From $T_yT_x^j=\omega^jT_x^jT_y$ it follows that
\begin{equation}
T_yv_j=\omega^j\mathrm e^{ik_y}v_j,\qquad
T_xv_j=v_{j+1}\quad(j<q-1),\qquad
T_xv_{q-1}=\mathrm e^{iqk_x}v_0 .
\label{eq:irrep}
\end{equation}
By (P3) the $q$ eigenvalues of $T_y$ are distinct, so the $v_j$ are orthonormal. By Eq.~\eqref{eq:irrep} their span is invariant under both translations. An irreducible representation has no nonzero invariant subspace smaller than itself, so it equals this span and has dimension $q$.

Conversely, the span is irreducible. Any nonzero invariant subspace of it contains an eigenvector of $T_y$. As the eigenvalues are distinct, that eigenvector is a multiple of some $v_j$, and repeated application of $T_x$ generates all the others.

On the span, $T_x^q$ and $T_y^q$ act as the numbers $\mathrm e^{iqk_x}$ and $\mathrm e^{iqk_y}$. A change of basis leaves these numbers unchanged, so representations with different pairs are inequivalent. Two irreducible representations with the same pair have the same $T_y$ eigenvalues, namely all $q$-th roots of $\mathrm e^{iqk_y}$. Starting the construction from the same eigenvalue in both gives identical matrices, so they are equivalent. Finally, $T_x^L=T_y^L=1$ holds when both numbers are $M$-th roots of unity. There are thus $M^2$ inequivalent irreducible representations.

\subsection*{Step 4: the magnetic Brillouin zone and the subbands}

The operators $H$, $T_x^q$ and $T_y$ commute with one another and can be diagonalised together. By Eq.~\eqref{eq:T}, $T_x^q$ is the plain shift by $q$ sites. Together with $T_y$ it defines a \emph{magnetic cell} of $q\times1$ unit cells, which encloses $p$ flux quanta. The eigenvalues in Eq.~\eqref{eq:labels} fix $k_x$ modulo $2\pi/q$ and $k_y$ modulo $2\pi$. The distinct labels fill the \emph{magnetic Brillouin zone}
\begin{equation}
0\le k_x<\frac{2\pi}{q},\qquad 0\le k_y<2\pi,\qquad \text{area}=\frac{(2\pi)^2}{q}.
\label{eq:mbz}
\end{equation}
On the torus $k_x$ and $k_y$ are multiples of $2\pi/L$, so this zone contains $ML=L^2/q$ allowed points.

For a state with label $\mathbf k$, the product $\mathrm e^{-i(k_xm+k_yn)}\psi(m,n)$ is independent of $n$ and has period $q$ in $m$. Hence
\begin{equation}
\psi(m,n)=\mathrm e^{i(k_xm+k_yn)}u_m,\qquad u_{m+q}=u_m .
\label{eq:bloch}
\end{equation}
Insertion into $H\psi=E\psi$ gives Harper's equation,
\begin{equation}
-t\left[\mathrm e^{ik_x}u_{m+1}+\mathrm e^{-ik_x}u_{m-1}+2\cos(k_y+2\pi\phi m)\,u_m\right]=E\,u_m .
\end{equation}
Introduce the unitary $q\times q$ matrices $(Su)_m=u_{m+1}$ and $(Cu)_m=\omega^mu_m$, with indices modulo $q$. They obey $SC=\omega CS$, and Harper's equation becomes the eigenvalue problem of the Hermitian matrix
\begin{equation}
\mathcal H(\mathbf k)=-t\left(\mathrm e^{ik_x}S+\mathrm e^{-ik_x}S^\dagger+\mathrm e^{ik_y}C+\mathrm e^{-ik_y}C^\dagger\right).
\label{eq:harper}
\end{equation}
Its ordered eigenvalues $E_1(\mathbf k)\le\dots\le E_q(\mathbf k)$ define $q$ \emph{subbands}. Each subband has one state per allowed point of the magnetic zone, and the torus has $L^2$ unit cells. The number of states per unit cell in one subband is therefore
\begin{equation}
\frac{L^2/q}{L^2}=\frac1q .
\label{eq:count}
\end{equation}

\subsection*{Step 5: repetition of the dispersion and degeneracy}

The relation $SC=\omega CS$ gives $SCS^\dagger=\omega C$ and $C^\dagger SC=\omega S$. Applied to Eq.~\eqref{eq:harper}, these yield
\begin{equation}
S\,\mathcal H(\mathbf k)\,S^\dagger=\mathcal H(k_x,k_y+2\pi\phi),\qquad
C^\dagger\,\mathcal H(\mathbf k)\,C=\mathcal H(k_x+2\pi\phi,k_y).
\label{eq:shift}
\end{equation}
Unitarily equivalent matrices have the same ordered eigenvalues. By B\'ezout's identity there is an integer $\bar p$ with $p\bar p\equiv1$ modulo $q$, and $\bar p$ shifts by $2\pi\phi$ amount to one shift by $2\pi/q$ modulo $2\pi$. For every subband $\nu$, then,
\begin{equation}
E_\nu(k_x,k_y+2\pi/q)=E_\nu(k_x+2\pi/q,k_y)=E_\nu(k_x,k_y).
\label{eq:period}
\end{equation}
The shift in $k_x$ is a period of the magnetic zone itself. The shift in $k_y$ connects distinct points inside it. The dispersion thus repeats $q$ times within the magnetic zone and is periodic on the \emph{reduced zone}
\begin{equation}
0\le k_x,k_y<\frac{2\pi}{q},\qquad \text{area}=\frac{(2\pi)^2}{q^2}.
\label{eq:reduced}
\end{equation}

The repeated states are related by $T_x$. Acting on Eq.~\eqref{eq:bloch}, it gives
\begin{equation}
(T_x\psi)(m,n)=\mathrm e^{ik_x}\,\mathrm e^{i[k_xm+(k_y+2\pi\phi)n]}\,(Su)_m ,
\end{equation}
a state with label $(k_x,k_y+2\pi\phi)$. If $\psi$ is an eigenstate of $H$, the states $\psi,T_x\psi,\dots,T_x^{q-1}\psi$ have the same energy and form the basis \eqref{eq:irrep} of one irreducible representation. The $M^2$ allowed points of the reduced zone label the $M^2$ inequivalent representations, and each occurs once in every subband. This accounts for all $M^2\cdot q\cdot q=L^2$ states.

Now take any eigenspace of $H$, of dimension $d$. Both translations commute with $H$ and so map this space onto itself. Restrict Eq.~\eqref{eq:algebra} to it and take determinants:
\begin{equation}
\det T_y\,\det T_x=\omega^d\,\det T_x\,\det T_y .
\end{equation}
The determinants of unitary matrices are nonzero, so $\omega^d=1$. By (P3), $d$ is a multiple of $q$.

\subsection*{Step 6: the reduced zone is the smallest period cell}

Put $z=\mathrm e^{ik_x}$ and $w=\mathrm e^{ik_y}$. Each term of $\det[E-\mathcal H(\mathbf k)]$ is a product of $q$ matrix entries, so the determinant is a sum of monomials $z^\alpha w^\beta$ with $|\alpha|+|\beta|\le q$. By Eq.~\eqref{eq:shift} it is unchanged under $z\to\omega z$ and under $w\to\omega w$, so $\alpha$ and $\beta$ are multiples of $q$. This leaves a part independent of $\mathbf k$ and the four monomials $z^{\pm q}$ and $w^{\pm q}$.

The coefficient of $z^q$ is $t^q\det S=t^q(-1)^{q-1}$, because $S$ is a cyclic permutation of $q$ elements. The coefficient of $w^q$ is $t^q\det C=t^q\omega^{q(q-1)/2}=t^q(-1)^{p(q-1)}$. This has the same value, since $p$ is odd whenever $q$ is even. The coefficients of $z^{-q}$ and $w^{-q}$ are the complex conjugates of these real numbers. We obtain Chambers' relation,
\begin{equation}
\det[E-\mathcal H(\mathbf k)]=P(E)-2(-t)^q\,g(\mathbf k),\qquad g(\mathbf k)=\cos qk_x+\cos qk_y ,
\label{eq:chambers}
\end{equation}
where $P$ is a polynomial of degree $q$ that does not depend on $\mathbf k$.

Thus $g$ determines each $E_\nu$, and each $E_\nu$ determines $g$ through $P(E_\nu)=2(-t)^qg$. The value $g=2$ requires both components of $\mathbf k$ to be multiples of $2\pi/q$, so $E_\nu(\mathbf k)$ has no periods beyond those generated by Eq.~\eqref{eq:period}. Moreover, with $\mathbf k$ treated as a continuous variable, $E_\nu$ is a continuous one-to-one function of $g$ and hence monotonic. The subband edges lie at $g=\pm2$.

\subsection*{Result}

Under (P1)--(P4), the irreducible representations of the magnetic translation group that act on electron states have dimension $q$. The magnetic zone has $1/q$ of the zero-field area. Each $E_\nu(\mathbf k)$ repeats $q$ times within it and is periodic on a zone with $1/q^2$ of the zero-field area. The degeneracy of every level is a multiple of $q$, and each of the $q$ subbands holds $1/q$ states per unit cell.

\subsection*{Numerical illustration: flux $2/5$}

Take $p=2$, $q=5$ and $L=10$, so that $M=2$. For a model lattice with an assumed spacing $a=10$ nm, Eq.~\eqref{eq:flux} gives $B=16.5$ T. The torus has 100 states. The magnetic zone contains 20 allowed points and the reduced zone contains four. Starting from $k_y=0$, repeated application of $T_x$ visits $k_y=4\pi/5$, $8\pi/5$, $2\pi/5$ and $6\pi/5$ before returning, in agreement with $\bar p=3$.

To find $P$, set $\varepsilon=E/t$, $\theta_m=k_y+4\pi m/5$ and $d_m=\varepsilon+2\cos\theta_m$. The matrix $\varepsilon-\mathcal H/t$ has the diagonal entries $d_m$ and the entries $\mathrm e^{\pm ik_x}$ between cyclic neighbours. Its determinant receives contributions from the identity permutation, from one exchange of neighbours, from two disjoint exchanges and from the two full cycles:
\begin{equation}
\det(\varepsilon-\mathcal H/t)=\prod_{m=0}^{4}d_m-\sum_{m=0}^{4}d_{m-1}d_md_{m+1}+\sum_{m=0}^{4}d_m+2\cos5k_x .
\end{equation}
The product equals $\varepsilon^5-5\varepsilon^3+5\varepsilon+2\cos5k_y$, because by the formula for $\cos5\theta$ this monic polynomial has the roots $-2\cos\theta_m$. Since $\sum_m\mathrm e^{ij\theta_m}=0$ for $j=1,2,3$, the last sum is $5\varepsilon$ and the sum of triple products is
\begin{equation}
5\varepsilon^3+\left(20\cos\frac{4\pi}{5}+10\cos\frac{8\pi}{5}\right)\varepsilon=5\varepsilon^3-\frac{15+5\sqrt5}{2}\,\varepsilon .
\end{equation}
The levels are therefore the roots of
\begin{equation}
\varepsilon^5-10\,\varepsilon^3+\frac{35+5\sqrt5}{2}\,\varepsilon+2g=0 .
\label{eq:quintic}
\end{equation}

In the reduced zone, $\mathbf k=(0,0)$ has $g=2$, the points $(\pi/5,0)$ and $(0,\pi/5)$ have $g=0$, and $(\pi/5,\pi/5)$ has $g=-2$. Each point stands for five states in every subband. The table lists the roots $E_\nu/t$ of Eq.~\eqref{eq:quintic}.

\begin{center}
\begin{tabular}{crrr}
\hline
Subband $\nu$ & $g=2$ & $g=0$ & $g=-2$\\
\hline
1 & $-2.618$ & $-2.526$ & $-2.333$\\
2 & $-1.715$ & $-1.902$ & $-2.176$\\
3 & $-0.176$ & $0$ & $0.176$\\
4 & $2.176$ & $1.902$ & $1.715$\\
5 & $2.333$ & $2.526$ & $2.618$\\
\hline
Degeneracy & 5 & 10 & 5\\
\hline
\end{tabular}
\end{center}

Direct diagonalisation of Eq.~\eqref{eq:H} on all 100 sites gives the same levels with the same degeneracies. Each tenfold level consists of two inequivalent five-dimensional representations that share the value $g=0$. The columns $g=\pm2$ give the subband edges, so the two outer gaps are $0.157\,t$ wide and the two inner gaps are $1.54\,t$ wide. Each of the five separated subbands holds $5+10+5=20$ states, which is $1/5$ of a state per unit cell.